# The width of a first-order thermal-desorption peak

Three desorption runs start from 0.05, 0.30 and 1.00 monolayer (ML). In a model with first-order kinetics, a desorption energy of 0.90 eV and a heating rate of 1 K/s, all three give a peak at 323.94 K with a full width at half maximum of 23.59 K. The initial coverage changes by a factor of twenty, yet neither number moves. If the molecules must instead desorb in pairs, with the same energy and a prefactor of the same size, the peak moves from 354.23 K to 323.42 K over the same coverages. The theorem below explains why the first-order peak stays where it is, and what fixes its width.

## Assumptions and statement

Let $\theta$ be the coverage, $E$ the desorption energy per molecule, $\nu$ the prefactor, $k$ Boltzmann's constant and $\beta>0$ the heating rate. Assume:

1. Desorption is first order, $-d\theta/dt=\nu\theta e^{-E/kT}$, from equivalent sites without interactions.
2. $E$ and $\nu$ depend on neither coverage nor temperature.
3. The temperature rises linearly, $T=T_0+\beta t$, from a start $T_0$ low enough that the whole upper half of the peak is recorded.
4. The detector signal is proportional to the instantaneous desorption rate, so readsorption and delay in the chamber are negligible.

Write $T_p$ for the peak temperature and $\varepsilon=E/(kT_p)$.

**Theorem.** The peak temperature and the normalized peak shape are independent of the initial coverage $\theta_0$ for every $\varepsilon>0$. As $\varepsilon\to\infty$, the full width at half maximum is

$$
\Delta T=\frac{kT_p^2}{E}\left[C_0+\frac{C_1}{\varepsilon}+O\!\left(\frac1{\varepsilon^2}\right)\right],\qquad C_0=2.446,\quad C_1=-3.426 .
$$

The rule $\Delta T\approx2.45\,kT_p^2/E$ is the leading term. Large $\varepsilon$ is needed for the number 2.45, but not for the independence of coverage.

## Lemma 1: one peak, at a place that does not depend on coverage

Since $dT=\beta\,dt$, the desorption rate per kelvin is

$$
r(T)=-\frac{d\theta}{dT}=\frac{\nu}{\beta}\,\theta\,e^{-E/kT}.
$$

Dividing by $\theta$ and integrating from $T_0$ gives

$$
\theta(T)=\theta_0\exp\left[-\frac{\nu}{\beta}\int_{T_0}^{T}e^{-E/kT'}dT'\right].
$$

The exponential does not contain $\theta_0$. The initial coverage therefore multiplies the whole curve $r(T)$ by a constant, which changes its height but neither its maximum nor its half-height temperatures. Physically, each molecule has the same chance of leaving however many others are present.

To find the maximum, differentiate $\ln r=\ln(\nu/\beta)+\ln\theta-E/kT$ and use $d\ln\theta/dT=-(\nu/\beta)e^{-E/kT}$:

$$
\frac{d\ln r}{dT}=\frac{E}{kT^2}-\frac{\nu}{\beta}e^{-E/kT}. \tag{1}
$$

The first term is the gain from faster escape, and the second is the loss from depletion. As $T$ rises from zero to infinity, the first falls from infinity to zero while the second rises from zero. They are equal once, and there the derivative changes from positive to negative. This is the single maximum:

$$
\frac{E}{kT_p^2}=\frac{\nu}{\beta}e^{-\varepsilon}. \tag{2}
$$

Inserting $T_p=E/(k\varepsilon)$ turns the left side into $k\varepsilon^2/E$, so

$$
\varepsilon^2e^{\varepsilon}=\frac{\nu E}{k\beta}. \tag{3}
$$

The square root of (3), divided by two, reads $(\varepsilon/2)e^{\varepsilon/2}=\tfrac12\sqrt{\nu E/k\beta}$. The Lambert function $W$ is defined by $We^W=z$, and $W_0$ is its branch that is positive for $z>0$. Hence $\varepsilon=2W_0\!\left(\tfrac12\sqrt{\nu E/k\beta}\right)$. $\square$

## Lemma 2: the shape depends on one number

Use the variable

$$
v=\varepsilon-\frac{E}{kT},\qquad\text{so that}\qquad T=\frac{T_p}{1-v/\varepsilon}. \tag{4}
$$

It is zero at the peak, negative below it and positive above it, with $v<\varepsilon$. Its differential is $dv=(E/kT^2)\,dT$. The first term of (1), multiplied by $dT$, is thus simply $dv$.

For the second term, $dT=(kT^2/E)\,dv$ and $e^{-E/kT}=e^{-\varepsilon}e^{v}$. Equation (2) replaces $(\nu/\beta)e^{-\varepsilon}$ by $E/(kT_p^2)$:

$$
\frac{\nu}{\beta}e^{-E/kT}dT=\frac{E}{kT_p^2}\,e^v\,\frac{kT^2}{E}\,dv=\frac{T^2}{T_p^2}e^v\,dv=\frac{e^v\,dv}{(1-v/\varepsilon)^2}.
$$

Integrating (1) from the peak, where $r=r_p$, gives

$$
\ln\frac{r}{r_p}=L(v)=v-\int_0^v\frac{e^s\,ds}{(1-s/\varepsilon)^2}. \tag{5}
$$

No approximation has been made. Energy, prefactor and heating rate enter the normalized shape only through $\varepsilon$.

The integrand in (5) equals 1 at $s=0$ and increases with $s$, so $L$ rises for $v<0$ and falls for $v>0$. As $v\to-\infty$ the integral stays finite and $L\to-\infty$. As $v\to\varepsilon$ the integral diverges and again $L\to-\infty$. There is therefore one half-height point on each side. $\square$

## Lemma 3: the half-height points stay bounded

For $s>0$ the factor $(1-s/\varepsilon)^{-2}$ exceeds 1, so for $v>0$ the integral in (5) is larger than $e^v-1$. For $v<0$ write (5) as $L=v+\int_v^0e^s(1-s/\varepsilon)^{-2}ds$. The factor is now below 1, so the integral is smaller than $1-e^v$. In both cases

$$
L(v)\le f(v),\qquad f(v)=1+v-e^v. \tag{6}
$$

Wherever $f<-\ln2$, also $L<-\ln 2$. The half-height points of the actual peak therefore lie between those of the curve $e^{f(v)}$, whatever the value of $\varepsilon$. This permits an expansion in $1/\varepsilon$ at bounded $v$. $\square$

## Proof of the theorem: the leading term

At bounded $v$ the factor in (5) tends to 1 uniformly as $\varepsilon\to\infty$, and

$$
\frac{r}{r_p}\to\exp(1+v-e^v).
$$

Half height requires $1+v-e^v=-\ln2$. With $y=e^v$ this is

$$
y-\ln y=1+\ln2 .
$$

Changing the sign and exponentiating gives $ye^{-y}=1/(2e)$, or $(-y)e^{-y}=-1/(2e)$. This is the defining equation of the Lambert function, so $-y=W(-1/2e)$. For this argument there are two real branches, $W_0=-0.23196$ and $W_{-1}=-2.67835$. Hence

$$
y_-=0.23196,\quad y_+=2.67835,\qquad a_-=\ln y_-=-1.4612,\quad a_+=\ln y_+=0.9852 .
$$

The half-height equation also says $a_\pm=y_\pm-1-\ln2$, so the width in $v$ is

$$
C_0=a_+-a_-=y_+-y_-=2.44639 .
$$

From (4), $T-T_p=T_p(v/\varepsilon)/(1-v/\varepsilon)$, which tends to $(T_p/\varepsilon)\,v=(kT_p^2/E)\,v$. Multiplying $C_0$ by this temperature unit gives the leading term.

The peak is lopsided because its two sides have different causes. Well below the maximum the coverage has hardly changed and the rate grows as $e^v$. Above it, the remaining coverage falls as $\exp(-e^v)$, which cuts the curve off more sharply. In this limit the low-temperature half-width is $1.4612/0.9852=1.48$ times the other.

## Proof of the theorem: the first correction

For bounded $s$, $(1-s/\varepsilon)^{-2}=1+2s/\varepsilon+O(\varepsilon^{-2})$. Integration by parts gives

$$
\int_0^v se^s\,ds=(v-1)e^v+1 .
$$

Equation (5) therefore becomes

$$
L(v)=f(v)-\frac{2}{\varepsilon}\left[1+(v-1)e^v\right]+O(\varepsilon^{-2}).
$$

Put $v=a+b/\varepsilon$, with $a$ one of the two limiting points and $y=e^a$. Since $f(a)=-\ln2$ and $f'(a)=1-y$, the terms of order $1/\varepsilon$ in $L=-\ln2$ are

$$
(1-y)\,b-2\left[1+(a-1)y\right]=0,\qquad b=-\frac{2[1+(a-1)y]}{y-1}. \tag{7}
$$

The slope $1-y$ is nonzero at both points, so each root moves smoothly with $1/\varepsilon$ and this expansion is legitimate. Equation (7) gives $b_-=1.1174$ and $b_+=-1.1444$.

The return to temperature supplies a second correction of the same order. From (4),

$$
\frac{\varepsilon(T-T_p)}{T_p}=\frac{v}{1-v/\varepsilon}=v+\frac{v^2}{\varepsilon}+O(\varepsilon^{-2})
=a+\frac{b+a^2}{\varepsilon}+O(\varepsilon^{-2}).
$$

At the two half-height points,

$$
b_-+a_-^2=1.1174+2.1351=3.2525,\qquad b_++a_+^2=-1.1444+0.9706=-0.1738 .
$$

Their difference, upper minus lower, is $C_1=-0.1738-3.2525=-3.4263$. This completes the proof. $\blacksquare$

Nearly all of the correction comes from the low-temperature side. There both contributions move the half-height point towards the peak, whereas on the high side they almost cancel.

**Remark on accuracy.** The two-term width is $C_0(1-1.40/\varepsilon)$ in units of $kT_p^2/E$, so the leading rule is too wide. The width coefficient found numerically from (5) is 2.171 at $\varepsilon=10$, 2.341 at $\varepsilon=30$ and 2.405 at $\varepsilon=80$. Relative to these values, 2.446 is high by 12.7%, 4.5% and 1.7%. The two-term formula gives 2.104, 2.332 and 2.404. When $\varepsilon$ is doubled from 200 to 400, its remaining error falls by a factor of 3.97, close to the factor of 4 expected of an error of order $1/\varepsilon^2$.

**Remark on the coverage at the peak.** If the ramp starts so far below the peak that desorption near $T_0$ is negligible, the lower limit of the integral can be taken as $v=-\infty$. Integrating the loss term up to the peak then gives

$$
\frac{\theta_p}{\theta_0}=\exp\left[-\int_{-\infty}^0\frac{e^s\,ds}{(1-s/\varepsilon)^2}\right].
$$

For $s\le0$ the factor differs from $1+2s/\varepsilon$ by at most $3s^2/\varepsilon^2$, which remains integrable against $e^s$. With $\int_{-\infty}^0e^sds=1$ and $\int_{-\infty}^0se^sds=-1$, the exponent is $-1+2/\varepsilon+O(\varepsilon^{-2})$, and

$$
\frac{\theta_p}{\theta_0}=\frac1e\left(1+\frac2\varepsilon\right)+O(\varepsilon^{-2}).
$$

More than half of the molecules have left by the time a large-$\varepsilon$ peak reaches its maximum.

## The numbers of the example

The inputs are $E=0.90$ eV, $\nu=10^{13}\ \mathrm{s^{-1}}$ and $\beta=1$ K/s, with the ramp starting at 200 K. Equation (3) gives $\varepsilon=32.241$, and

$$
T_p=\frac{0.90\ \mathrm{eV}}{(8.61733\times10^{-5}\ \mathrm{eV/K})(32.241)}=323.94\ \mathrm K,
\qquad \frac{kT_p^2}{E}=\frac{T_p}{\varepsilon}=10.047\ \mathrm K .
$$

The leading width is $2.44639\times10.047=24.58$ K. With the correction, the coefficient is $2.4464-3.4263/32.241=2.3401$ and the width is 23.51 K. Direct numerical integration of the rate equation gives 23.59 K. Relative to that value, the leading rule is 4.2% high and the two-term formula 0.3% low.

The integrated curve reaches half height at 310.19 K and 333.78 K, which are 13.75 K below and 9.84 K above the peak. At the maximum 38.9% of the molecules remain; the formula above gives 39.1%.

**Energy and prefactor from one curve.** The leading rule can be inverted to give $E=C_0kT_p^2/\Delta T$ without a value for $\nu$. Equation (2) then gives $\nu=(\beta\varepsilon/T_p)e^\varepsilon$. Applied to the integrated curve of the example, this returns $E=0.938$ eV, an error of 4.2%, but $\nu=4.0\times10^{13}\ \mathrm{s^{-1}}$, four times the input. The reason is the exponential: at fixed $T_p$, an error $\delta\varepsilon$ multiplies $\nu$ by about $e^{\delta\varepsilon}$, and here $\delta\varepsilon=1.35$.

The two-term formula does better. With $q=\Delta T/T_p$, it reads $q=C_0/\varepsilon+C_1/\varepsilon^2$, or $q\varepsilon^2-C_0\varepsilon-C_1=0$. The root that approaches $C_0/q$ for small $q$ is

$$
\varepsilon=\frac{C_0+\sqrt{C_0^2+4qC_1}}{2q}.
$$

It returns $E=0.897$ eV and $\nu=8.9\times10^{12}\ \mathrm{s^{-1}}$, the latter 11% low.

## A second case: desorption in pairs

The role of the first assumption is seen by replacing it with $-d\theta/dt=\nu_2\theta^2e^{-E/kT}$, where $\theta$ is in ML and $\nu_2$ in $\mathrm{s^{-1}}$. Dividing by $\theta^2$ and integrating gives

$$
\frac1\theta=\frac1{\theta_0}+g(T),\qquad g(T)=\frac{\nu_2}{\beta}\int_{T_0}^Te^{-E/kT'}dT',
\qquad r=\frac{g'}{(1/\theta_0+g)^2}.
$$

For large $\varepsilon$ and $T$ near $T_p$, $g'$ is proportional to $e^v$ and $dT\approx(kT_p^2/E)\,dv$. Hence $g\approx Ge^v$, with $G=(\nu_2/\beta)(kT_p^2/E)e^{-\varepsilon}$. The rate is then proportional to $e^v/(1/\theta_0+Ge^v)^2$. Setting its logarithmic derivative to zero gives $1/\theta_0+Ge^v=2Ge^v$. Since the peak is at $v=0$, $G\theta_0=1$, or

$$
\frac{E}{kT_p^2}\approx\frac{\nu_2\theta_0}{\beta}e^{-\varepsilon}.
$$

The initial coverage now multiplies the prefactor, so a smaller $\theta_0$ requires a hotter peak. The shape becomes

$$
\frac r{r_p}\approx\frac{4e^v}{(1+e^v)^2}=\frac1{\cosh^2(v/2)} .
$$

Half height means $\cosh(v/2)=\sqrt2$, so $v=\pm2\ln(1+\sqrt2)$ and the leading width is $4\ln(1+\sqrt2)=3.53$ in units of $kT_p^2/E$. The limiting peak is symmetric.

With $\nu_2=10^{13}\ \mathrm{s^{-1}}$ and the other inputs unchanged, direct integration gives widths of 39.78, 35.72 and 33.33 K for initial coverages of 0.05, 0.30 and 1.00 ML. At 1 ML the leading formula gives 35.3 K, which is 6% above the integrated width. A series of runs at different coverages can thus separate the two ideal kinetic orders, provided that the sites are alike, that readsorption is negligible, and that $E$ and the prefactor do not themselves depend on coverage. Readsorption on empty sites can also move a first-order peak down as the initial coverage rises.

## Water on hafnium oxide, and where the theorem fails

The parameters are rough values meant for water held as whole molecules on HfO$_2$ near or below room temperature. With these values the mean residence time $\nu^{-1}e^{E/kT}$ is about 130 s at 300 K but below a millisecond at 470–570 K, a range common in film deposition, so they do not describe what stays on a hot film between deposition steps. They do not describe a particular surface, and a prefactor can differ from $10^{13}\ \mathrm{s^{-1}}$ by orders of magnitude. An oxide film may break the first two assumptions. Its sites are not all alike, neighbouring water molecules interact, and water that has dissociated must recombine before it leaves, for which the second-order case is the simplest model. The strengths below are assumed, so the results are sensitivities of the model. Unless stated otherwise, each run starts from 1 ML, changes one effect, and is compared with 23.59 K.

**Unequal sites.** Differentiating the logarithm of (3) gives $(1+2/\varepsilon)\,d\varepsilon=dE/E$. Since $T_p=E/(k\varepsilon)$,

$$
\frac{dT_p}{dE}=\frac{T_p}{E}\left(1-\frac1{\varepsilon+2}\right)\approx349\ \mathrm{K/eV}.
$$

A Gaussian spread of site energies with standard deviation 0.03 eV therefore scatters the individual peaks by about 10 K, comparable with the half-widths of a single peak. The summed curve, with no exchange between sites, is 34.87 K wide, an increase of 48%. Read through the theorem, such a width would give far too small an energy.

**Repulsion.** If $E$ falls linearly by 0.05 eV per ML, the widths for 0.05, 0.30 and 1.00 ML are 24.19, 27.30 and 36.73 K, and the peak moves from 323.27 to 310.10 K. The kinetics still contain a single factor $\theta$ in front, but the equation is no longer linear and the independence of coverage is lost. A peak that moves down with coverage is therefore not proof of pairwise desorption.

**Other effects.** A prefactor proportional to $T$, with the same value at 323.94 K, narrows the peak by 2.7%. It adds $1/T$ to the logarithmic slope of the rate constant, as if $E$ were larger by $kT$.

For readsorption, take a 1 cm² sample, a pumping speed of 200 L/s, gas at 300 K and a sticking probability of 1 on empty sites. The rate at which gas would strike and stick to an empty sample is then 0.074 of the rate at which it is pumped, and the peak widens by 2.3%.

The pumping time of a 50 L chamber, 0.25 s, changes the width by less than 0.1%. If water lingering on the chamber walls delays the signal with a time constant of 5 s, the width grows by 6.8%. The delay corresponds to $\beta$ times the time constant in temperature, here 5 K, so slower heating reduces it. A uniform 5 K spread of temperature across the sample adds 1.1%.

For these assumed strengths, unequal sites and repulsion at high coverage outweigh the 4.2% error of the leading rule by a wide margin, and the 5 s wall delay also exceeds it. The width is a sound measure of $E$ when repeated runs at different coverages agree in peak position and shape, and when there is separate evidence that the sites are alike, that the molecules leave directly from the surface rather than after diffusing out of the film, that readsorption is weak, that the ramp is linear, that the prefactor hardly varies with temperature, and that signal delay and temperature differences across the sample are small compared with the peak width. Agreement between runs is not enough by itself: independent sites of unequal energy, if filled in the same proportions each time, also give a curve whose shape does not change with coverage, and a signal delay with a fixed time constant widens every run alike. A prefactor proportional to $T^n$ likewise acts in every run roughly as if $E$ were larger by $nkT$. The remaining values are in the numerical output.

## Calculated quantities

```
Limit constant C0: 2.44639; from exact shape: 2.44628
Correction C1: -3.4263; from exact shape: -3.4260
Relative correction C1/C0: -1.401
Lambert values W0, W-1: -0.23196, -2.67835
Limiting half points v (low, high): -1.4612, 0.9852
First shifts v1 (low, high): 1.1174, -1.1444
Remainder ratio, eps 200 to 400: 3.972
eps 10: exact width coefficient 2.1713, two-term 2.1038
eps 20: exact width coefficient 2.2940, two-term 2.2751
eps 30: exact width coefficient 2.3410, two-term 2.3322
eps 40: exact width coefficient 2.3658, two-term 2.3607
eps 80: exact width coefficient 2.4049, two-term 2.4036
Largest formula error, Tp: 2.4e-08 K
Largest formula error, width: 3.3e-10 K
Inputs: E 0.90 eV, nu 1.0e+13 1/s, beta 1.0 K/s
Boltzmann constant: 8.617333e-05 eV/K
eps = E/(k Tp): 32.241
Peak temperature: 323.94 K
Half-height temperatures: 310.19, 333.78 K
Temperature unit k Tp^2/E: 10.047 K
Width, integrated rate equation: 23.59 K
Width, leading formula: 24.58 K (+4.2 %)
Width, two-term formula: 23.51 K (-0.3 %)
Peak coverage fraction: 0.3894; formula 0.3907
Initial coverages compared: 0.05, 0.30, 1.00 ML
First order, Tp: 323.94, 323.94, 323.94 K
First order, widths: 23.59, 23.59, 23.59 K
Second order, Tp: 354.23, 335.15, 323.42 K
Second order, widths: 39.78, 35.72, 33.33 K
E from width, leading: 0.9378 eV; two-term: 0.8969 eV
nu from width, leading: 4.04e+13 1/s; two-term: 8.93e+12 1/s
Site-energy sigma 0.03 eV: width 34.87 K (+47.8 %)
Repulsion 0.05 eV/ML: widths 24.19, 27.30, 36.73 K
Repulsion, Tp: 323.27, 319.88, 310.10 K
Prefactor proportional to T: width 22.96 K (-2.7 %)
Sample area 1.0 cm^2, pump 200 L/s, volume 50 L
Gas 300 K, sticking 1.0, return ratio 0.0742
Readsorption: width 24.13 K (+2.3 %)
Pump lag 0.25 s: width 23.60 K (+0.0 %)
Wall lag 5.0 s: width 25.18 K (+6.8 %)
Sample spread 5.0 K: width 23.85 K (+1.1 %)
```
